\section*{Ragone relation of a Li--Bi liquid-metal cell: the assumption of constant open-circuit voltage}

\subsection*{Cell and conventions}

A cell has a liquid lithium negative electrode, a molten-salt layer and a liquid bismuth positive electrode that takes up lithium during discharge. Temperature and pressure are constant. The charge $q$ delivered since the start of discharge runs from $0$ to the capacity $Q$, which is the charge between two prescribed compositions of the alloy, and $x=q/Q$. The discharge current $I$ is positive, $V$ is the terminal voltage, and $U(x)$ is the open-circuit voltage. All voltage loss is assigned to the salt, whose thickness $d$, area $A$ and conductivity $\kappa$ stay constant:
\begin{equation}
V=U-IR,\qquad R=\frac{d}{\kappa A}.
\label{eq:cell}
\end{equation}
The power $P=VI$ is held constant. Of the two voltages that give the same power, the higher one is taken. Discharge stops at $x=1$ or when $V$ has fallen to the cut-off $V_c$, whichever comes first.

\subsection*{Statements}

\paragraph{Reference relation.} If $U$ has the constant value $\bar U$, and $\bar U/2<V_c<\bar U$, the delivered energy is
\begin{equation}
E_{\mathrm{flat}}=\frac{Q\bar U}{2}\left[1+\sqrt{1-p}\,\right],\qquad p=\frac{P}{P_{\max}},\qquad P_{\max}=\frac{\bar U^2}{4R},
\label{eq:ragone}
\end{equation}
for powers up to
\begin{equation}
P_c=\frac{V_c(\bar U-V_c)}{R}.
\label{eq:pc}
\end{equation}
Without a cut-off the relation extends to $P_{\max}$, where half of the energy $Q\bar U$ is lost as heat in the salt.

\paragraph{The assumption examined.} The constancy of $U$ is dropped, and $R$ stays constant. The open-circuit voltage now falls linearly by a total of $\Delta$ about the same mean $\bar U$:
\begin{equation}
U(x)=\bar U+\Delta\left(\tfrac12-x\right),\qquad U_0=\bar U+\tfrac{\Delta}{2},\qquad U_1=\bar U-\tfrac{\Delta}{2}.
\label{eq:slope}
\end{equation}
Since the mean is kept, the energy at vanishing current, $Q\bar U$, is the same in both cases. The cut-off satisfies $U_0/2<V_c<U_1$. Two powers then replace $P_c$:
\begin{equation}
P_0=\frac{V_c(U_0-V_c)}{R},\qquad P_1=\frac{V_c(U_1-V_c)}{R}.
\label{eq:p01}
\end{equation}

\paragraph{Correction to the energy.} For $0<P\le P_1$ the whole capacity is delivered, and the first correction is quadratic in the slope:
\begin{equation}
E-E_{\mathrm{flat}}=-\,\frac{Q\bar U}{48}\left(\frac{\Delta}{\bar U}\right)^{2}\frac{p}{(1-p)^{3/2}}+O(\Delta^4).
\label{eq:dE}
\end{equation}

\paragraph{Correction to the usable power.} The highest power that still delivers the whole capacity changes in first order:
\begin{equation}
P_1-P_c=-\frac{V_c\Delta}{2R}.
\label{eq:dP}
\end{equation}
For $P_1\le P\le P_0$ the delivered fraction of the capacity is
\begin{equation}
x_e=\frac{P_0-P}{P_0-P_1},
\label{eq:xe}
\end{equation}
so that at $P=P_c$ half of the capacity is delivered, for every admissible $\Delta>0$.

\subsection*{Where the assumption enters}

Inserting $I=P/V$ into \eqref{eq:cell} gives $V^2-UV+RP=0$, with the higher root
\begin{equation}
V(U)=\frac{U+s}{2},\qquad s=\sqrt{U^2-4RP}.
\label{eq:root}
\end{equation}
The energy delivered over the whole capacity is
\begin{equation}
E=\int_0^Q V\,dq=Q\int_0^1 V\bigl(U(x)\bigr)\,dx.
\label{eq:int}
\end{equation}
Up to this point $U$ may depend on $x$. The assumption enters when $V$ is taken out of the integral. With $U=\bar U$ this gives $E=Q\,V(\bar U)$, which is \eqref{eq:ragone}. The power $V(\bar U-V)/R$ falls as $V$ rises above $\bar U/2$, so the condition $V\ge V_c$ is the same as $P\le P_c$. At $P_{\max}$ the root is $V=\bar U/2$, and the energy is $Q\bar U/2$.

Thermodynamics gives the sign of the slope. One electron is transferred per lithium atom, hence
\begin{equation}
F\,U(x)=\mu_{\mathrm{Li}}^{\mathrm{pure}}-\mu_{\mathrm{Li}}^{\mathrm{alloy}}(x),
\label{eq:mu}
\end{equation}
where $F$ is the Faraday constant and the $\mu$ are molar chemical potentials. In a stable, single-phase binary liquid at constant temperature and pressure, the chemical potential of a component does not fall when its mole fraction rises. Discharge raises the lithium fraction of the alloy, so $U$ cannot rise. It is constant if the chemical potential of lithium does not change with composition over the range used. The linear fall in \eqref{eq:slope} is a model of the other case.

\subsection*{Proof of the energy correction}

For $P\le P_1$ the voltage at the end of discharge is at least $V_c$, as shown in the next section, and \eqref{eq:int} applies. Differentiating \eqref{eq:root} at fixed $P$ gives
\begin{equation}
\frac{dV}{dU}=\frac12\left(1+\frac{U}{s}\right),\qquad
\frac{d^2V}{dU^2}=-\frac{2RP}{s^3}.
\label{eq:der}
\end{equation}
Write $U=\bar U+u$ with $u=\Delta(\tfrac12-x)$, and expand $V$ about $\bar U$. The averages over the discharge are
\begin{equation}
\int_0^1 u\,dx=0,\qquad \int_0^1 u^2\,dx=\frac{\Delta^2}{12},\qquad \int_0^1 u^3\,dx=0.
\label{eq:mom}
\end{equation}
The linear term therefore drops out, the cubic term does too, and the quadratic term leaves
\begin{equation}
E-E_{\mathrm{flat}}=\frac{Q}{2}\left(-\frac{2RP}{\bar s^{\,3}}\right)\frac{\Delta^2}{12}+O(\Delta^4)
=-\frac{QRP\,\Delta^2}{12\,\bar s^{\,3}}+O(\Delta^4),
\label{eq:quad}
\end{equation}
where $\bar s=\sqrt{\bar U^2-4RP}=\bar U\sqrt{1-p}$. Substituting $RP=p\,\bar U^2/4$ gives \eqref{eq:dE}.

The sign does not depend on the expansion. By \eqref{eq:der}, $V$ is a strictly concave function of $U$ for $P>0$, so Jensen's inequality gives $E<E_{\mathrm{flat}}$ for every $\Delta>0$ with $P\le P_1$. The physical cause is the constant power: as $U$ falls, $V$ falls and the current $P/V$ rises. The charge passed late in the discharge loses more energy in the salt than the charge passed early saves.

The energy deficit also grows with power. From \eqref{eq:root}, $\partial V/\partial P=-R/s$, and therefore
\begin{equation}
\frac{d}{dP}\left(E_{\mathrm{flat}}-E\right)=QR\left[\int_0^1\frac{dx}{s(U(x))}-\frac{1}{\bar s}\right].
\label{eq:grow}
\end{equation}
The second derivative of $1/s$ with respect to $U$ is $(2U^2+4RP)/s^5>0$, so Jensen's inequality makes the bracket positive. Within the range of full discharge, the deficit is largest at $P_1$.

\subsection*{Proof of the power correction}

At the moment when $V=V_c$, equation \eqref{eq:cell} with $I=P/V_c$ requires
\begin{equation}
U(x_e)=V_c+\frac{RP}{V_c}.
\label{eq:end}
\end{equation}
For $P\le P_0$ one has $RP\le V_c(U_0-V_c)<V_c^2$, because $V_c>U_0/2$. Thus $V_c>\sqrt{RP}$, and $V_c$ lies on the higher branch \eqref{eq:root}, on which $V$ falls together with $U$. The cut-off is reached before this branch ends. Inserting \eqref{eq:slope} into \eqref{eq:end} gives
\begin{equation}
x_e=\frac{1}{\Delta}\left(U_0-V_c-\frac{RP}{V_c}\right)=\frac{R\,(P_0-P)}{V_c\,\Delta}.
\label{eq:xe2}
\end{equation}
Since $P_0-P_1=V_c\Delta/R$, this is \eqref{eq:xe}. The fraction reaches $1$ at $P=P_1$, and for lower powers the discharge ends at $x=1$ with $V>V_c$. Subtracting \eqref{eq:pc} from $P_1$ gives \eqref{eq:dP}. Because $P_c=(P_0+P_1)/2$, the fraction at $P_c$ is one half.

The sudden end of the reference relation at $P_c$ thus becomes a ramp of width $V_c\Delta/R$. The ramp narrows as $\Delta\to0$, but its midpoint does not move. At $P=P_c$ the energy tends to $QV_c/2$ in this limit, whereas the reference relation gives $QV_c$. The small correction \eqref{eq:dE} therefore cannot be carried up to $P_c$.

The same happens without a cut-off. The higher branch then ends where $U=2\sqrt{RP}$. At $P=P_{\max}$ this is $U=\bar U$, which the sloping cell reaches after half of its capacity.

\subsection*{Size in the Li--Bi model cell}

The following parameters are assumed and describe a model cell. The salt layer has thickness 1 cm, area 100 cm$^2$ and conductivity 200 S/m, which gives $R=$ 5.00 m$\Omega$. The capacity is 400 kC, the mean open-circuit voltage 0.75 V, its total fall 0.2 V, and the cut-off 0.45 V. The condition on the cut-off is met, since $U_0/2=$ 0.425 V and $U_1=$ 0.650 V.

The table compares the leading term of \eqref{eq:dE} with the deficit found by integrating \eqref{eq:int} numerically. The last row is at $P_1$.

\begin{center}
\begin{tabular}{ccccc}
\hline
$P$ (W) & $p$ & $E_{\mathrm{flat}}$ (kJ) & deficit, leading term (kJ) & deficit, integral (kJ)\\
\hline
5 & 0.178 & 286 & 0.106 & 0.108\\
10 & 0.356 & 270 & 0.305 & 0.314\\
15 & 0.533 & 252 & 0.744 & 0.789\\
18.0 & 0.640 & 240 & 1.32 & 1.47\\
\hline
\end{tabular}
\end{center}

At 10 W the integrated deficit is 0.12\% of $E_{\mathrm{flat}}$. At $P_1$, where it is largest for full discharge, it is 0.61\%. In every row the integral exceeds the leading term; at $P_1$ the ratio is 1.12.

The power limit changes far more. The reference relation promises the whole capacity up to $P_c=$ 27.0 W, but the sloping cell delivers it up to $P_1=$ 18.0 W. The relative reduction,
\begin{equation}
\frac{P_c-P_1}{P_c}=\frac{\Delta}{2(\bar U-V_c)},
\label{eq:rel}
\end{equation}
is 33.3\%. At $P_c$ itself the reference energy is $QV_c=$ 180 kJ. The sloping cell stops at half capacity and delivers 111 kJ.

The salt resistance does not appear in \eqref{eq:rel}. A thinner salt layer raises $P_c$ and $P_1$ by the same factor and leaves their ratio unchanged. At a fixed power it does reduce the energy deficit, because it lowers $p$, and $p/(1-p)^{3/2}$ in \eqref{eq:dE} increases with $p$. For this model cell, the constant mean voltage thus serves to estimate the energy up to $P_1$, while the power limit has to be calculated from the open-circuit voltage at the end of discharge.